# Natural orbitals and density-matrix singularities: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Helium 1S ground state, hartree atomic units. Psi = sum_n lam_n phi_n phi_n* (natural orbitals, NOs).
# psi(R)=Psi(R,R), I_p=int psi^p d3R, N = number of orbitals (all m counted). Under test:
#  |lam_n| ~ (A/n)^(4/3), A=(4pi)^(3/4) I_(3/4)/(6pi^2);  overlap deficit 1-S^2 ~ (3/5)A^(8/3)N^(-5/3)
#  NO-CI energy error ~ C/N + D/N^(4/3), C=4 I_(3/4) I_(5/4)/(9pi^2), D=A^(4/3) I_1/pi^2
#  any N orbitals: kinetic energy of the error >= tail of s_n^2 (singular values of |p1|Psi)
#  ~ Copt/N, Copt=4 I_1^2/(9pi^2); dE/S^2 >= kappa*tail, kappa=g/(2(g+2Z^2+E0)), g=-5Z^2/8-E0.
# Formulas use only psi(R); spectra and CI energies come from diagonalisation.
import numpy as np, sympy as sp
from numpy.polynomial.legendre import leggauss, legvander
from numpy.polynomial.laguerre import laggauss, lagvander
from scipy.linalg import eigh
from scipy.special import eval_jacobi
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
pi, Z, ex = np.pi, 2.0, 2.0

# int |r| Lap^2 f d3r = -8 pi f(0), and the logarithmic integral behind D
rs = sp.symbols('r', positive=True)
lap = lambda f: sp.diff(rs*f, rs, 2)/rs
poly = sp.expand(sp.simplify(lap(lap(sp.exp(-rs**2)))*sp.exp(rs**2)))
assert sp.simplify(sp.integrate(sp.expand(4*sp.pi*rs**3*poly)*sp.exp(-rs**2), (rs, 0, sp.oo)) + 8*sp.pi) == 0
assert abs(quad(lambda t: t*np.log((1+t)/(1-t)), 0, 1)[0] - 1) < 1e-7

def pekeris(om):
    x, w = laggauss(om+3)
    a, b, c = [g.ravel() for g in np.meshgrid(x, x, x, indexing='ij')]
    r1, r2, u = (2*b+c)/(4*ex), (2*a+c)/(4*ex), (a+b)/(2*ex)
    W = np.einsum('i,j,k->ijk', w, w, w).ravel()*r1*r2*u*pi**2/ex**3
    L = [lagvander(v, om) for v in (a, b, c)]
    dL = [v - np.cumsum(v, axis=1) for v in L]      # L_n' = -sum_{k<n} L_k
    idx = np.array([(i, j, k) for i in range(om+1) for j in range(i, om+1-i) for k in range(om+1-i-j)])
    i, j, k = idx.T
    s = lambda A, B, Cc: (A[:, i]*B[:, j] + A[:, j]*B[:, i])*Cc[:, k]
    F, Fa, Fb, Fc = s(*L), s(dL[0], L[1], L[2]), s(L[0], dL[1], L[2]), s(L[0], L[1], dL[2])
    d1, d2, du = ex*(-Fa+Fb+2*Fc-F), ex*(Fa-Fb+2*Fc-F), ex*(Fa+Fb-2*Fc)
    c1, c2 = (r1**2+u**2-r2**2)/(2*r1*u), (r2**2+u**2-r1**2)/(2*r2*u)
    m = lambda A, ww, B: A.T @ (ww[:, None]*B)
    X = m(du, W, c1[:, None]*d1 + c2[:, None]*d2)
    T = 0.5*(m(d1, W, d1) + m(d2, W, d2) + 2*m(du, W, du) + X + X.T)
    Vn = m(F, -Z*W*(1/r1+1/r2), F)
    e, v = eigh(T + Vn + m(F, W/u, F), m(F, W, F), subset_by_index=[0, 0])
    v = v[:, 0]
    Ct = np.zeros((om+1,)*3)
    np.add.at(Ct, (i, j, k), v); np.add.at(Ct, (j, i, k), v)
    def raw(p, q, t):
        out = np.empty(len(p))
        for o in range(0, len(p), 10000):
            P_, Q_, U_ = p[o:o+10000], q[o:o+10000], t[o:o+10000]
            tmp = (lagvander(ex*(Q_+U_-P_), om) @ Ct.reshape(om+1, -1)).reshape(-1, om+1, om+1)
            tmp = np.einsum('pjk,pk->pj', tmp, lagvander(2*ex*(P_+Q_-U_), om))
            out[o:o+10000] = (tmp*lagvander(ex*(P_+U_-Q_), om)).sum(1)*np.exp(-ex*(P_+Q_))
        return out
    h = np.array([0.5]); sg = np.sign(raw(h, h, h)[0])
    return e[0], v@T@v, v@Vn@v, (lambda p, q, t: sg*raw(p, q, t)), len(idx)

om = 14
E12, _, _, psi12, n12 = pekeris(12)
E0, Ttot, Vntot, psi, n14 = pekeris(om)
assert 0 <= E12-E0 < 1e-6 and abs(Ttot+E0) < 1e-5
Rc = np.array([0.5, 1.0]); hh = 1e-4*np.ones(2)
cusp = (psi(Rc, Rc, hh)-psi(Rc, Rc, -hh))/(2*hh*psi(Rc, Rc, 0*hh))
assert np.all(abs(cusp-0.5) < 0.02)

# radial basis and quadrature on the triangle r1>r2; r = exp(gam x)-1, r12 = r1 + r2*y
nb, M1, M2, ny, lmax, gam = 70, 120, 90, 40, 20, np.log(15.0)
g01 = lambda n: ((leggauss(n)[0]+1)/2, leggauss(n)[1]/2)
x1, w1 = g01(M1); t, wt = g01(M2); x2 = np.outer(x1, t)
r, rl = np.expm1(gam*x1), np.expm1(gam*x2)
wr = w1*gam*(r+1)
W = ((wr*x1)[:, None]*wt*gam*(rl+1)).ravel()
n = np.arange(nb)
bas = lambda z: (1-z*z)[:, None]*eval_jacobi(n, 2.0, 2.0, z[:, None])
z = 2*x1-1
dV = (-2*z[:, None]*eval_jacobi(n, 2.0, 2.0, z[:, None]) + (1-z*z)[:, None]*(n > 0)*(n+5)/2
      * eval_jacobi(np.maximum(n-1, 0), 3.0, 3.0, z[:, None]))*(2/(gam*(r+1)))[:, None]
Ri = np.linalg.inv(np.linalg.qr(np.sqrt(wr)[:, None]*bas(z))[1])
B1, dB, B2 = bas(z)@Ri, dV@Ri, bas(2*x2.ravel()-1)@Ri
rg, rl = np.repeat(r, M2), rl.ravel()
y, wy = leggauss(ny); y0 = leggauss(om+1)[0]
u = rg[:, None] + rl[:, None]*y
cth = -y + (rl/(2*rg))[:, None]*(1-y*y)
P = [np.ones_like(cth), cth]
for l in range(1, lmax): P.append(((2*l+1)*cth*P[l]-l*P[l-1])/(l+1))
vals = psi(np.repeat(rg, om+1), np.repeat(rl, om+1), (rg[:, None]+rl[:, None]*y0).ravel()).reshape(-1, om+1)
vals = vals @ (legvander(y, om) @ np.linalg.inv(legvander(y0, om))).T   # exact: polynomial in y
def kernels(v):
    out = []
    for l in range(lmax+1):
        K = 2*pi*rl*((v*u*P[l]) @ wy)*W
        T = B1.T @ np.einsum('ij,ijb->ib', K.reshape(M1, M2), B2.reshape(M1, M2, nb))
        out.append(T+T.T)
    return out
def spec(Cs):
    es = [np.linalg.eigh(c) for c in Cs]; o = [np.argsort(-abs(e[0])) for e in es]
    return [e[0][k] for e, k in zip(es, o)], [e[1][:, k] for e, k in zip(es, o)]
def flat(v):
    a = np.concatenate([np.repeat(q, 2*l+1) for l, q in enumerate(v)]); return a[np.argsort(-abs(a))]
def select(v, target):
    cnt, N = [0]*(lmax+1), 0
    for _, l in sorted(((-abs(q), l) for l in range(lmax+1) for q in v[l])):
        cnt[l] += 1; N += 2*l+1
        if N >= target: return N, cnt
Cs = kernels(vals); lam, U = spec(Cs); lf = flat(lam)
Dm = [np.vstack([np.sqrt(wr)[:, None]*dB, (np.sqrt(wr*l*(l+1))/r)[:, None]*B1]) for l in range(lmax+1)]
Rinv = B1.T @ ((wr/r)[:, None]*B1)
sv = [np.linalg.svd(Dm[l]@Cs[l], full_matrices=False) for l in range(lmax+1)]
sval, Us = [q[1] for q in sv], [q[2].T for q in sv]; sf = flat(sval)
assert abs(lam[lmax][0]) < abs(lf[1100]) and sval[lmax][0] < sf[1100]
otail = lambda N: 1-np.sum(lf[:N]**2)
stail = lambda N: Ttot-np.sum(sf[:N]**2)
small = flat(spec([c[:60, :60] for c in Cs])[0])
assert abs(1-np.sum(small[:1000]**2)-otail(1000)) < 0.01*otail(1000)

def build_ci(Uo, cnt):
    ls = [l for l in range(lmax+1) if cnt[l] > 0]; assert max(ls) < lmax
    G, h1, p, lab = [], [], [], []
    for l in ls:
        c = Uo[l][:, :cnt[l]]; a, b = np.triu_indices(cnt[l]); Nf = 1/np.sqrt(2.0*(1+(a == b)))
        u1, u2 = np.repeat(B1@c, M2, axis=0), B2@c
        G.append(Nf*(u1[:, a]*u2[:, b]+u1[:, b]*u2[:, a]))
        h = 0.5*(Dm[l]@c).T@(Dm[l]@c) - Z*c.T@Rinv@c; e = np.eye(cnt[l]); ix = np.ix_
        h1.append(2*np.outer(Nf, Nf)*(h[ix(a, a)]*e[ix(b, b)]+h[ix(b, b)]*e[ix(a, a)]
                                      + h[ix(a, b)]*e[ix(b, a)]+h[ix(b, a)]*e[ix(a, b)]))
        p.append(np.sqrt(2*l+1)*2*Nf*(c.T@Cs[l]@c)[a, b]); lab += [(l, q) for q in b]
    bl = [[None]*len(ls) for _ in ls]
    for i, l in enumerate(ls):
        for j in range(i, len(ls)):
            V = np.sqrt((2*l+1)*(2*ls[j]+1))*((P[l]*P[ls[j]])@wy)/rg*W
            bl[i][j] = G[i].T@(V[:, None]*G[j]) + (h1[i] if i == j else 0)
            if j > i: bl[j][i] = bl[i][j].T
    return np.block(bl), np.concatenate(p), lab
def solve(ci, cnt):
    k = np.array([q < cnt[l] for l, q in ci[2]]); H, p = ci[0][np.ix_(k, k)], ci[1][k]
    e, v = eigh(H, subset_by_index=[0, 0])
    return p@H@p/(p@p)-E0, e[0]-E0, p@p, (v[:, 0]@p)**2

I = lambda p, f=psi: np.sum(wr*4*pi*r*r*abs(f(r, r, 0*r))**p)
assert abs(I(0.75, psi12)/I(0.75)-1) < 0.03
A = (4*pi)**0.75*I(0.75)/(6*pi**2); C = 4*I(0.75)*I(1.25)/(9*pi**2)
Copt = 4*I(1)**2/(9*pi**2); D = A**(4/3)*I(1)/pi**2; O = 0.6*A**(8/3)
g = -5*Z*Z/8-E0; kap = g/(2*(g+2*Z*Z+E0)); assert Copt < C and g > 0
print(f"E0 degree 12 ({n12} terms) = {E12:.9f} Eh; degree 14 ({n14} terms) = {E0:.9f} Eh")
print(f"<T> = {Ttot:.8f} Eh; <Vne> = {Vntot:.8f} Eh")
print(f"cusp slope at R=0.5, 1.0 bohr = {cusp[0]:.4f}, {cusp[1]:.4f} 1/bohr")
print(f"I_3/4 = {I(0.75):.4f}, I_1 = {I(1):.4f}, I_5/4 = {I(1.25):.4f}, I_2 = {I(2):.5f} (a.u.)")
print(f"A = {A:.4f}; (3/5)A^(8/3) = {O:.5f} (dimensionless)")
print(f"C = {C:.5f} Eh; Copt = {Copt:.5f} Eh; Copt/C = {Copt/C:.3f}; D = {D:.5f} Eh")
print(f"gap bound g = {g:.4f} Eh; kappa = {kap:.4f}")
print(f"amplitudes s: {lam[0][0]:.5f} {lam[0][1]:.5f} {lam[0][2]:.5f}; p: {lam[1][0]:.5f} {lam[1][1]:.5f}; d: {lam[2][0]:.5f}")
win = lambda a, lo, hi: np.mean(np.arange(lo, hi+1)*abs(a[lo-1:hi])**0.75)
npos = int(np.sum(lf[:1000] > 0)); Aeff = win(lf, 500, 1000)
print(f"positive amplitudes among first 1000 = {npos}; mean n|lam_n|^(3/4), n=500..1000 = {Aeff:.4f}")
assert npos <= 20 and abs(Aeff/A-1) < 0.06
ctl = flat(spec(kernels(np.exp(-2*(rg+rl))[:, None]*(1+0.5*np.sqrt(u*u+4))))[0])
rHe, rC = win(lf, 800, 1000)/win(lf, 80, 120), win(ctl, 800, 1000)/win(ctl, 80, 120)
print(f"n|lam|^(3/4), ratio n=800..1000 over n=80..120: helium {rHe:.3f}, cusp-free kernel {rC:.4f}")
assert abs(rHe-1) < 0.15 and rC < 1/3

ci = build_ci(U, select(lam, 1000)[1]); res = []
for target in (30, 100, 300, 1000):
    N, cnt = select(lam, target); dEt, dE, S2, S2ci = solve(ci, cnt)
    Tt, Vt = Ttot, Vntot
    for l in range(lmax+1):
        c, q = U[l][:, :cnt[l]], (2*l+1)*lam[l][:cnt[l]]**2
        Tt -= q@((Dm[l]@c)**2).sum(0); Vt += 2*Z*q@np.diag(c.T@Rinv@c)
    Vee = dEt*S2-Tt-Vt+E0*(1-S2)
    assert 0 < dE <= dEt and S2ci <= S2+1e-13 and Tt >= stail(N) and dE/S2ci >= kap*stail(N)
    res.append((N, dEt, dE, 1-S2, Tt, Vee, Vt))
    print(f"N={N}: 1-S^2 = {1-S2:.4e}, N^(5/3)(1-S^2) = {N**(5/3)*(1-S2):.5f}, 1-S^2 of CI = {1-S2ci:.4e}")
    print(f"  dE truncated = {dEt:.4e} Eh, dE CI = {dE:.4e} Eh, N dE CI = {N*dE:.5f} Eh")
    print(f"  N<d|T|d> = {N*Tt:.5f} Eh, N*s-tail = {N*stail(N):.5f} Eh, C+D/N^(1/3) = {C+D/N**(1/3):.5f} Eh")
    print(f"  <d|Vne|d> = {Vt:.3e} Eh, <d|1/r12|d> = {Vee:.3e} Eh, D/N^(4/3) = {D/N**(4/3):.3e} Eh")
N, dEt, dE, od, Tt, _, Vt = res[-1]; N3, _, dE3, od3, _, Vee3, _ = res[-2]
assert abs(N**(5/3)*od/O-1) < 0.12 and abs(N*Tt/C-1) < 0.08 and abs(N*stail(N)/Copt-1) < 0.08
assert abs(N*dE/(C+D/N**(1/3))-1) < 0.08 and abs(Vee3*N3**(4/3)/D-1) < 0.30
assert (dEt-dE) < 0.03*dE and abs(Vt) < 0.05*Tt
sE, sO = np.log(dE/dE3)/np.log(N/N3), np.log(od/od3)/np.log(N/N3)
print(f"log-log slope N={N3}..{N}: energy {sE:.3f}, overlap deficit {sO:.3f}")
print(f"CI relaxation / dE at N={N}: {(dEt-dE)/dE:.2e}")
assert abs(sE+1) < 0.10 and abs(sO+5/3) < 0.12
Na, ca = select(sval, 1000); _, dEa, S2a, S2ca = solve(build_ci(Us, ca), ca)
print(f"kinetic-SVD orbitals N={Na}: best 1-S^2 = {1-S2a:.4e}, NO value at same N = {otail(Na):.4e}")
print(f"  dE CI = {dEa:.4e} Eh, N dE CI = {Na*dEa:.5f} Eh, ratio to Copt = {Na*dEa/Copt:.3f}")
assert 1-S2a > otail(Na) and 0.9*Copt < Na*dEa < N*dE and dEa/S2ca >= kap*stail(Na)
cm = pc['hartree-inverse meter relationship'][0]/100
print(f"C = {C*cm:.0f} cm^-1; NO-CI error at N={N} = {dE*cm:.2f} cm^-1")
for tol in (1e-3, 1e-4, 1e-5):
    print(f"orbitals for {tol*1e3:g} mEh from C/N: NO {C/tol:.0f}, from Copt/N: {Copt/tol:.0f}")
print("all good")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 108, in <module>
    assert abs(lam[lmax][0]) < abs(lf[1100]) and sval[lmax][0] < sf[1100]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The partial-wave completeness check stopped the run. The traceback does not say which half failed, but size estimates clear the amplitudes (at l=20 about a third of the 1100th) and point to the singular values s_n of |p1|Ψ. These were formed by applying |p| to the L2-projected kernel, so the projection error of unresolved basis functions (about 5e-7) was multiplied by derivative and l/r factors of order 1e4 near the origin, giving spurious s_n above the 1100th true value (about 1.5e-4). The s_n now come from a true compression, ⟨p²v_a|Ψ|v_b⟩ normalised by the stiffness matrix, which cannot exceed the exact values; the check is split into two asserts, the old route's l=20 value is printed as a diagnostic, two tests are added (leading s_n agree between the routes, Σs²≤⟨T⟩), and no tolerance is changed.

Repair:

```diff
@@ -62,5 +62,5 @@
 assert np.all(abs(cusp-0.5) < 0.02)
 
-# radial basis and quadrature on the triangle r1>r2; r = exp(gam x)-1, r12 = r1 + r2*y
+# radial basis v_n=(1-z^2)P_n^(2,2)(z), z=2x-1, r=exp(gam x)-1; quadrature on the triangle r1>r2, r12=r1+r2*y
 nb, M1, M2, ny, lmax, gam = 70, 120, 90, 40, 20, np.log(15.0)
 g01 = lambda n: ((leggauss(n)[0]+1)/2, leggauss(n)[1]/2)
@@ -70,10 +70,14 @@
 W = ((wr*x1)[:, None]*wt*gam*(rl+1)).ravel()
 n = np.arange(nb)
-bas = lambda z: (1-z*z)[:, None]*eval_jacobi(n, 2.0, 2.0, z[:, None])
-z = 2*x1-1
-dV = (-2*z[:, None]*eval_jacobi(n, 2.0, 2.0, z[:, None]) + (1-z*z)[:, None]*(n > 0)*(n+5)/2
-      * eval_jacobi(np.maximum(n-1, 0), 3.0, 3.0, z[:, None]))*(2/(gam*(r+1)))[:, None]
-Ri = np.linalg.inv(np.linalg.qr(np.sqrt(wr)[:, None]*bas(z))[1])
-B1, dB, B2 = bas(z)@Ri, dV@Ri, bas(2*x2.ravel()-1)@Ri
+def basis(x):
+    zz = (2*x-1)[:, None]; rp = np.exp(gam*x)[:, None]
+    p0 = eval_jacobi(n, 2.0, 2.0, zz)
+    p1 = (n > 0)*(n+5)/2*eval_jacobi(np.maximum(n-1, 0), 3.0, 3.0, zz)
+    vz = -2*zz*p0 + (1-zz*zz)*p1
+    vzz = 2*zz*p1 - (n*(n+5)+2)*p0                  # from the Jacobi differential equation
+    return (1-zz*zz)*p0, vz*2/(gam*rp), vzz*(2/(gam*rp))**2 - vz*2/(gam*rp**2)
+v1, dv1, ddv1 = basis(x1); v2, _, ddv2 = basis(x2.ravel())
+Ri = np.linalg.inv(np.linalg.qr(np.sqrt(wr)[:, None]*v1)[1])
+B1, dB, ddB1, B2, ddB2 = v1@Ri, dv1@Ri, ddv1@Ri, v2@Ri, ddv2@Ri
 rg, rl = np.repeat(r, M2), rl.ravel()
 y, wy = leggauss(ny); y0 = leggauss(om+1)[0]
@@ -84,11 +88,15 @@
 vals = psi(np.repeat(rg, om+1), np.repeat(rl, om+1), (rg[:, None]+rl[:, None]*y0).ravel()).reshape(-1, om+1)
 vals = vals @ (legvander(y, om) @ np.linalg.inv(legvander(y0, om))).T   # exact: polynomial in y
+inner = lambda K, B: np.einsum('ij,ijb->ib', K.reshape(M1, M2), B.reshape(M1, M2, nb))
 def kernels(v):
-    out = []
+    # returns <v_a|Psi|v_b> and <p^2 v_a|Psi|v_b> for each l
+    Cm, Mm = [], []; vu = v*u
     for l in range(lmax+1):
-        K = 2*pi*rl*((v*u*P[l]) @ wy)*W
-        T = B1.T @ np.einsum('ij,ijb->ib', K.reshape(M1, M2), B2.reshape(M1, M2, nb))
-        out.append(T+T.T)
-    return out
+        K = 2*pi*rl*((vu*P[l]) @ wy)*W
+        KB = inner(K, B2); T = B1.T@KB; Cm.append(T+T.T)
+        A1 = -ddB1 + (l*(l+1)/r**2)[:, None]*B1
+        KA = -inner(K, ddB2) + l*(l+1)*inner(K/rl**2, B2)
+        Mm.append(A1.T@KB + KA.T@B1)
+    return Cm, Mm
 def spec(Cs):
     es = [np.linalg.eigh(c) for c in Cs]; o = [np.argsort(-abs(e[0])) for e in es]
@@ -101,10 +109,17 @@
         cnt[l] += 1; N += 2*l+1
         if N >= target: return N, cnt
-Cs = kernels(vals); lam, U = spec(Cs); lf = flat(lam)
+Cs, Ms = kernels(vals); lam, U = spec(Cs); lf = flat(lam)
 Dm = [np.vstack([np.sqrt(wr)[:, None]*dB, (np.sqrt(wr*l*(l+1))/r)[:, None]*B1]) for l in range(lmax+1)]
 Rinv = B1.T @ ((wr/r)[:, None]*B1)
-sv = [np.linalg.svd(Dm[l]@Cs[l], full_matrices=False) for l in range(lmax+1)]
+# compression of |p|Psi between the orthonormalised functions |p|v_a and v_b
+sv = [np.linalg.svd(np.linalg.solve(np.linalg.qr(Dm[l])[1].T, Ms[l])) for l in range(lmax+1)]
 sval, Us = [q[1] for q in sv], [q[2].T for q in sv]; sf = flat(sval)
-assert abs(lam[lmax][0]) < abs(lf[1100]) and sval[lmax][0] < sf[1100]
+sproj = lambda l: np.linalg.svd(Dm[l]@Cs[l], compute_uv=False)[0]   # |p| applied after L2 projection
+print(f"largest |lam| at l={lmax}: {abs(lam[lmax][0]):.3e}; |lam_1101| = {abs(lf[1100]):.3e}")
+print(f"largest s at l={lmax}: {sval[lmax][0]:.3e}; s_1101 = {sf[1100]:.3e} 1/bohr")
+print(f"diagnostic, same s with |p| applied after L2 projection: {sproj(lmax):.3e} 1/bohr")
+assert abs(lam[lmax][0]) < abs(lf[1100])
+assert sval[lmax][0] < sf[1100]
+assert all(abs(sproj(l)/sval[l][0]-1) < 1e-6 for l in range(3)) and np.sum(sf**2) < Ttot
 otail = lambda N: 1-np.sum(lf[:N]**2)
 stail = lambda N: Ttot-np.sum(sf[:N]**2)
@@ -152,5 +167,5 @@
 print(f"positive amplitudes among first 1000 = {npos}; mean n|lam_n|^(3/4), n=500..1000 = {Aeff:.4f}")
 assert npos <= 20 and abs(Aeff/A-1) < 0.06
-ctl = flat(spec(kernels(np.exp(-2*(rg+rl))[:, None]*(1+0.5*np.sqrt(u*u+4))))[0])
+ctl = flat(spec(kernels(np.exp(-2*(rg+rl))[:, None]*(1+0.5*np.sqrt(u*u+4)))[0])[0])
 rHe, rC = win(lf, 800, 1000)/win(lf, 80, 120), win(ctl, 800, 1000)/win(ctl, 80, 120)
 print(f"n|lam|^(3/4), ratio n=800..1000 over n=80..120: helium {rHe:.3f}, cusp-free kernel {rC:.4f}")
```

The mended program passes:

```
largest |lam| at l=20: 2.133e-06; |lam_1101| = 8.177e-06
largest s at l=20: 4.698e-05; s_1101 = 1.289e-04 1/bohr
diagnostic, same s with |p| applied after L2 projection: 2.513e-04 1/bohr
E0 degree 12 (252 terms) = -2.903724352 Eh; degree 14 (372 terms) = -2.903724368 Eh
<T> = 2.90372430 Eh; <Vne> = -6.75326712 Eh
cusp slope at R=0.5, 1.0 bohr = 0.4999, 0.5000 1/bohr
I_3/4 = 1.4661, I_1 = 0.6541, I_5/4 = 0.3561, I_2 = 0.10637 (a.u.)
A = 0.1652; (3/5)A^(8/3) = 0.00493 (dimensionless)
C = 0.02351 Eh; Copt = 0.01926 Eh; Copt/C = 0.819; D = 0.00601 Eh
gap bound g = 0.4037 Eh; kappa = 0.0367
amplitudes s: 0.99599 -0.06148 -0.00787; p: -0.03563 -0.00638; d: -0.00566
positive amplitudes among first 1000 = 1; mean n|lam_n|^(3/4), n=500..1000 = 0.1673
n|lam|^(3/4), ratio n=800..1000 over n=80..120: helium 0.965, cusp-free kernel 0.0187
N=30: 1-S^2 = 1.8324e-05, N^(5/3)(1-S^2) = 0.00531, 1-S^2 of CI = 1.8853e-05
  dE truncated = 8.9199e-04 Eh, dE CI = 8.8877e-04 Eh, N dE CI = 0.02666 Eh
  N<d|T|d> = 0.02606 Eh, N*s-tail = 0.02159 Eh, C+D/N^(1/3) = 0.02545 Eh
  <d|Vne|d> = -1.009e-04 Eh, <d|1/r12|d> = 7.098e-05 Eh, D/N^(4/3) = 6.447e-05 Eh
N=102: 1-S^2 = 2.4497e-06, N^(5/3)(1-S^2) = 0.00545, 1-S^2 of CI = 2.5013e-06
  dE truncated = 2.5774e-04 Eh, dE CI = 2.5728e-04 Eh, N dE CI = 0.02624 Eh
  N<d|T|d> = 0.02553 Eh, N*s-tail = 0.02097 Eh, C+D/N^(1/3) = 0.02480 Eh
  <d|Vne|d> = -1.354e-05 Eh, <d|1/r12|d> = 1.384e-05 Eh, D/N^(4/3) = 1.261e-05 Eh
N=302: 1-S^2 = 3.7958e-07, N^(5/3)(1-S^2) = 0.00516, 1-S^2 of CI = 3.8545e-07
  dE truncated = 8.2796e-05 Eh, dE CI = 8.2715e-05 Eh, N dE CI = 0.02498 Eh
  N<d|T|d> = 0.02432 Eh, N*s-tail = 0.02002 Eh, C+D/N^(1/3) = 0.02441 Eh
  <d|Vne|d> = -2.066e-06 Eh, <d|1/r12|d> = 3.223e-06 Eh, D/N^(4/3) = 2.966e-06 Eh
N=1006: 1-S^2 = 4.9561e-08, N^(5/3)(1-S^2) = 0.00501, 1-S^2 of CI = 5.0173e-08
  dE truncated = 2.3975e-05 Eh, dE CI = 2.3957e-05 Eh, N dE CI = 0.02410 Eh
  N<d|T|d> = 0.02358 Eh, N*s-tail = 0.01950 Eh, C+D/N^(1/3) = 0.02411 Eh
  <d|Vne|d> = -2.702e-07 Eh, <d|1/r12|d> = 6.647e-07 Eh, D/N^(4/3) = 5.961e-07 Eh
log-log slope N=302..1006: energy -1.030, overlap deficit -1.692
CI relaxation / dE at N=1006: 7.47e-04
kinetic-SVD orbitals N=1006: best 1-S^2 = 1.3216e-07, NO value at same N = 4.9561e-08
  dE CI = 2.1292e-05 Eh, N dE CI = 0.02142 Eh, ratio to Copt = 1.112
C = 5160 cm^-1; NO-CI error at N=1006 = 5.26 cm^-1
orbitals for 1 mEh from C/N: NO 24, from Copt/N: 19
orbitals for 0.1 mEh from C/N: NO 235, from Copt/N: 193
orbitals for 0.01 mEh from C/N: NO 2351, from Copt/N: 1926
all good
```
